\section*{Does a grain-boundary energy enter the tetragonal--monoclinic crossover thickness as $2\gamma/D$ or $4\gamma/D$?}

I am modelling a polycrystalline Hf$_{0.5}$Zr$_{0.5}$O$_2$ film under a TaN cap. The grains are columns that run from the bottom interface to the cap, with diameter $D=20\ \mathrm{nm}$. I want the film thickness $h_c$ at which the tetragonal (t) and monoclinic (m) phases have equal free energy.

I have no measured energies for this stack, so all the energies below are assumed model values. They are free energies at one fixed temperature and pressure. The bulk free-energy densities differ by an assumed
\[
g_t-g_m=0.2\ \mathrm{J\,m^{-2}\,nm^{-1}},
\]
that is, energy per film area and per nanometre of thickness. The other assumed values, in $\mathrm{J\,m^{-2}}$, are:

\begin{center}
\begin{tabular}{lcc}
 & tetragonal & monoclinic \\
\hline
interface with the TaN cap & 0.9 & 1.4 \\
bottom interface & 0.8 & 1.1 \\
grain boundary, $\gamma$ & 0.4 & 1.0 \\
\end{tabular}
\end{center}

A cylindrical grain has side wall $\pi Dh$ and footprint $\pi D^2/4$, so I get a boundary energy of $4\gamma h/D$ per film area. That leads to $h_c=10.0\ \mathrm{nm}$. A colleague has $2\gamma h/D$ and finds a thinner crossover.

\begin{enumerate}
\item Who is right, and what is $h_c$?
\item Which phase is favoured in films of $5\ \mathrm{nm}$ and $8\ \mathrm{nm}$, and by how much per area?
\item What grain diameter would put the $8\ \mathrm{nm}$ film exactly at the crossover?
\end{enumerate}

\section*{Answer}

Your colleague is right. Each wall separates two grains, and your count charges its full energy to both of them. With the factor 2, your model gives $h_c=5.7\ \mathrm{nm}$. The correction changes the predicted phase of your thicker film.

\subsection*{What is being compared}

I compare two uniform films, one all tetragonal and one all monoclinic, and call the one with the lower free energy favoured. Both have the same volume, thickness $h$ and grain diameter $D$. The interfaces are flat, and $g$, $\gamma$ and the interface energies do not depend on $h$ or $D$. For each phase, let $\Gamma$ be the sum of its top and bottom interface energies.

\subsection*{Counting the walls once}

Circular cylinders leave gaps when packed side by side, so let the grains be regular hexagonal columns with distance $D$ between opposite faces. A cylinder of diameter $D$ just fits inside each column. The hexagon has side $D/\sqrt3$ and area $\sqrt3\,D^2/2$.

A grain has six walls, each shared with one neighbour, which makes three walls per grain. The wall area per film area is therefore
\begin{equation}
\frac{3\,(D/\sqrt3)\,h}{\sqrt3\,D^2/2}=\frac{2h}{D}.
\label{eq:walls}
\end{equation}
Your cylinder gives the same result once its side wall is halved:
\[
\frac{\pi Dh/2}{\pi D^2/4}=\frac{2h}{D}.
\]
Here $\gamma$ is the energy of the complete boundary per unit wall area, not the energy of one of its two faces.

\subsection*{The crossover thickness}

The free energy per film area of phase $p$ (t or m) is the sum of bulk, interface and boundary terms:
\begin{equation}
G_p=h\,g_p+\Gamma_p+\frac{2h}{D}\,\gamma_p .
\label{eq:G}
\end{equation}
Subtracting the monoclinic value from the tetragonal one gives
\begin{equation}
G_t-G_m=Kh-(\Gamma_m-\Gamma_t),\qquad
K=g_t-g_m-\frac{2(\gamma_m-\gamma_t)}{D}.
\label{eq:dG}
\end{equation}
The quantity $K$ is the penalty per unit thickness for being tetragonal, after the grain boundaries have paid back part of the bulk cost. If $K>0$ and $\Gamma_m>\Gamma_t$, the difference starts negative at small $h$, rises linearly and vanishes at
\begin{equation}
h_c=\frac{\Gamma_m-\Gamma_t}{g_t-g_m-2(\gamma_m-\gamma_t)/D}.
\label{eq:hc}
\end{equation}
The tetragonal film is favoured for $h<h_c$ and the monoclinic film for $h>h_c$.

\subsection*{1. Your numbers}

The interface sums are
\begin{align*}
\Gamma_t&=(0.9+0.8)\ \mathrm{J\,m^{-2}}=1.70\ \mathrm{J\,m^{-2}},\\
\Gamma_m&=(1.4+1.1)\ \mathrm{J\,m^{-2}}=2.50\ \mathrm{J\,m^{-2}},
\end{align*}
so $\Gamma_m-\Gamma_t=0.80\ \mathrm{J\,m^{-2}}$. The grain-boundary term is
\[
\frac{2(\gamma_m-\gamma_t)}{D}
=\frac{2\,(1.0-0.4)\ \mathrm{J\,m^{-2}}}{20\ \mathrm{nm}}
=0.060\ \mathrm{J\,m^{-2}\,nm^{-1}},
\]
which leaves
\[
K=(0.2-0.060)\ \mathrm{J\,m^{-2}\,nm^{-1}}
=0.140\ \mathrm{J\,m^{-2}\,nm^{-1}}.
\]
Numerator and denominator are both positive, so equation (\ref{eq:hc}) applies:
\[
h_c=\frac{0.80\ \mathrm{J\,m^{-2}}}{0.140\ \mathrm{J\,m^{-2}\,nm^{-1}}}
=5.71\ \mathrm{nm}.
\]

\subsection*{2. The two films}

Equation (\ref{eq:dG}) gives, for the thinner film,
\begin{align*}
G_t-G_m&=(0.140\ \mathrm{J\,m^{-2}\,nm^{-1}})(5\ \mathrm{nm})-0.80\ \mathrm{J\,m^{-2}}\\
&=-0.10\ \mathrm{J\,m^{-2}},
\end{align*}
and for the thicker one
\begin{align*}
G_t-G_m&=(0.140\ \mathrm{J\,m^{-2}\,nm^{-1}})(8\ \mathrm{nm})-0.80\ \mathrm{J\,m^{-2}}\\
&=0.32\ \mathrm{J\,m^{-2}}.
\end{align*}
The $5\ \mathrm{nm}$ film favours the tetragonal phase and the $8\ \mathrm{nm}$ film the monoclinic phase. With your factor 4, the second difference would have been $-0.16\ \mathrm{J\,m^{-2}}$, and you would have called the thicker film tetragonal.

\subsection*{3. The grain diameter for a crossover at $8\ \mathrm{nm}$}

Set $G_t=G_m$ in equation (\ref{eq:dG}) and solve for the diameter, now called $D_c$:
\begin{equation}
D_c=\frac{2(\gamma_m-\gamma_t)}{g_t-g_m-(\Gamma_m-\Gamma_t)/h}.
\label{eq:Dc}
\end{equation}
For $h=8\ \mathrm{nm}$ this is
\[
D_c=\frac{2\,(0.60\ \mathrm{J\,m^{-2}})}
{(0.2-0.100)\ \mathrm{J\,m^{-2}\,nm^{-1}}}
=12.0\ \mathrm{nm}.
\]
Because $\gamma_m>\gamma_t$, smaller grains lower $K$ and help the tetragonal phase. At this thickness, grains narrower than $D_c$ make the film tetragonal, and your wider grains leave it monoclinic.

\subsection*{Two limits that check the formula}

For very wide grains the boundary term vanishes, and the crossover tends to
\[
\frac{\Gamma_m-\Gamma_t}{g_t-g_m}=4.0\ \mathrm{nm}.
\]
Finite grains raise $h_c$ above this value. As $D$ falls towards
\[
D^*=\frac{2(\gamma_m-\gamma_t)}{g_t-g_m}=6.0\ \mathrm{nm},
\]
$K$ tends to zero and $h_c$ grows without bound. For $D\le D^*$ we have $K\le0$, so $G_t-G_m$ is negative at every thickness: the model then favours the tetragonal phase throughout, and there is no crossover to find.

All these thicknesses and diameters follow from your assumed energies, so they are results for the model, not measured properties of Hf$_{0.5}$Zr$_{0.5}$O$_2$ under TaN.